# Cis and trans oxo groups in six-coordinate d0 complexes: verification in Python

```python
"""
Why d0 six-coordinate dioxo complexes tend to be cis: pi-donation model.

Result under test: trans oxos feed 2 metal d orbitals, cis oxos feed 3.
With g donor orbitals feeding one d orbital, its filled partner is lowered by
    s(g) = sqrt(Delta^2/4 + g*beta^2) - Delta/2,
and the d0 cis preference is E(trans) - E(cis) = 4*s(1) - 2*s(2) > 0.
Delta: energy of the empty d orbitals above the filled oxo p orbitals (eV).
beta: magnitude of one metal-oxo pi coupling (eV).
The angular coupling pattern comes from quadrature of orbital overlaps, and
energies come from diagonalization; neither uses the counting formula.
"""
import numpy as np
from scipy import constants as const

X, Y, Z = np.eye(3)
DELTA, BETA = 3.0, 2.0
OXO_LENGTH, SPECTATOR_LENGTH = 1.70, 2.20       # angstrom
OXO_SIGMA, SPECTATOR_SIGMA = 4.0, 2.5           # eV
CHLORIDE_LIKE_PI = 1.0                          # eV
HOP_SIGMA, HOP_PI = 1.0, -0.2                   # eV at the 90 degree O-O distance
OXO_CHARGE, SPECTATOR_CHARGE = -0.6, -0.3       # units of e
TEMPERATURE = 400.0                             # K
OPEN_ANGLE = 105.0                              # degrees


def coupling_pattern(direction):
    """Unit-strength sigma and pi patterns (5 d orbitals by 3 p orbitals).

    Overlaps of Gaussian d and p functions by Gauss-Hermite quadrature.
    Order of d orbitals: xy, xz, yz, x2-y2, z2.
    """
    exponent = 1.5                              # both centres, angstrom^-2
    ligand = OXO_LENGTH * direction
    middle = ligand / 2
    nodes, weights = np.polynomial.hermite.hermgauss(5)
    nodes = nodes / np.sqrt(2 * exponent)
    a, b, c = np.meshgrid(nodes, nodes, nodes, indexing="ij")
    w = np.einsum("i,j,k->ijk", weights, weights, weights).ravel()
    points = np.stack([a.ravel(), b.ravel(), c.ravel()], axis=1) + middle
    x, y, z = points.T
    d = np.array([x * y, x * z, y * z, (x**2 - y**2) / 2,
                  (2 * z**2 - x**2 - y**2) / (2 * np.sqrt(3))])
    p = (points - ligand).T
    overlap = (d * w) @ p.T
    along = np.outer(direction, direction)
    sigma = overlap @ along
    pi = overlap @ (np.eye(3) - along)
    return (sigma / np.linalg.norm(sigma),
            pi * np.sqrt(2) / np.linalg.norm(pi))


def solve(ligands, delta=DELTA, d_count=5, hopping=False):
    """Return orbital energies, vectors and number of filled ligand orbitals.

    Each ligand is (direction, length, sigma coupling, pi coupling).
    The first two ligands are the oxo groups; only they hop directly.
    """
    n_p = 3 * len(ligands)
    h = np.zeros((d_count + n_p, d_count + n_p))
    h[:d_count, :d_count] = delta * np.eye(d_count)
    for i, (direction, length, sigma, pi) in enumerate(ligands):
        sigma_unit, pi_unit = coupling_pattern(direction)
        block = (sigma * sigma_unit + pi * pi_unit)[:d_count]
        cols = slice(d_count + 3 * i, d_count + 3 * i + 3)
        h[:d_count, cols] = block
        h[cols, :d_count] = block.T
    if hopping:
        separation = ligands[1][0] * ligands[1][1] - ligands[0][0] * ligands[0][1]
        distance = np.linalg.norm(separation)
        n = separation / distance
        scale = (np.sqrt(2) * OXO_LENGTH / distance) ** 2
        along = np.outer(n, n)
        block = scale * (HOP_SIGMA * along + HOP_PI * (np.eye(3) - along))
        first = slice(d_count, d_count + 3)
        second = slice(d_count + 3, d_count + 6)
        h[first, second] = block
        h[second, first] = block.T
    energies, vectors = np.linalg.eigh(h)
    return energies, vectors, n_p


def d0_energy(ligands, **options):
    energies, _, filled = solve(ligands, **options)
    assert energies[filled] > energies[filled - 1]
    return 2 * energies[:filled].sum()


def oxo_pair(directions, beta=BETA, sigma=0.0):
    return [(u, OXO_LENGTH, sigma, beta) for u in directions]


def six_ligands(oxo_dirs, other_dirs, oxo_sigma, other_sigma, other_pi):
    others = [(u, SPECTATOR_LENGTH, other_sigma, other_pi) for u in other_dirs]
    return oxo_pair(oxo_dirs, sigma=oxo_sigma) + others


def charge_energy(oxo_dirs, other_dirs):
    """Point-charge repulsion among all six ligands, in eV."""
    places = [OXO_LENGTH * u for u in oxo_dirs]
    places += [SPECTATOR_LENGTH * u for u in other_dirs]
    charges = [OXO_CHARGE] * 2 + [SPECTATOR_CHARGE] * 4
    coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom
    return sum(coulomb * charges[i] * charges[j]
               / np.linalg.norm(places[i] - places[j])
               for i in range(6) for j in range(i))


def lowering(g, delta=DELTA, beta=BETA):
    return np.sqrt(delta**2 / 4 + g * beta**2) - delta / 2


trans, trans_others = [Z, -Z], [X, -X, Y, -Y]
cis, cis_others = [X, Y], [-X, -Y, Z, -Z]

# Which d orbitals are reached, and by how many oxo pi orbitals?
reach, feeding = {}, {}
for name, dirs in (("trans", trans), ("cis", cis)):
    pattern = np.hstack([coupling_pattern(u)[1] for u in dirs])
    reach[name] = np.linalg.matrix_rank(pattern, tol=1e-8)
    feeding[name] = np.diag(pattern @ pattern.T)
    off_diagonal = pattern @ pattern.T - np.diag(feeding[name])
    assert np.allclose(off_diagonal, 0, atol=1e-10)
assert reach["trans"] == 2 and reach["cis"] == 3
assert np.allclose(feeding["trans"], [0, 2, 2, 0, 0], atol=1e-10)
assert np.allclose(feeding["cis"], [2, 1, 1, 0, 0], atol=1e-10)

# Stabilization and donated electrons: diagonalization against formulas.
stabilization, donated, d2_energy = {}, {}, {}
for name, dirs in (("trans", trans), ("cis", cis)):
    energies, vectors, filled = solve(oxo_pair(dirs), d_count=3)
    stabilization[name] = -2 * energies[:filled].sum()
    donated[name] = 2 * (vectors[:3, :filled] ** 2).sum()
    d2_energy[name] = 2 * energies[:filled + 1].sum()
s1, s2 = lowering(1), lowering(2)
pop1, pop2 = [1 - DELTA / np.sqrt(DELTA**2 + 4 * g * BETA**2) for g in (1, 2)]
assert np.isclose(stabilization["trans"], 4 * s2, atol=1e-9)
assert np.isclose(stabilization["cis"], 2 * s2 + 4 * s1, atol=1e-9)
assert np.isclose(donated["trans"], 2 * pop2, atol=1e-9)
assert np.isclose(donated["cis"], pop2 + 2 * pop1, atol=1e-9)
assert donated["cis"] > donated["trans"]
preference = stabilization["cis"] - stabilization["trans"]
d2_trans_preference = d2_energy["cis"] - d2_energy["trans"]
assert np.isclose(d2_trans_preference, 2 * s1 - preference, atol=1e-9)
assert d2_trans_preference > 0


def pi_preference(beta):
    return (d0_energy(oxo_pair(trans, beta), d_count=3)
            - d0_energy(oxo_pair(cis, beta), d_count=3))


# Weak coupling: no second-order difference, fourth-order law remains.
weak_beta = 0.05 * DELTA
weak_preference = pi_preference(weak_beta)
weak_ratio = weak_preference / (4 * weak_beta**4 / DELTA**3)
assert abs(weak_ratio - 1) < 0.02               # next term is about -1.5 percent
assert all(pi_preference(r * DELTA) > 0 for r in np.geomspace(0.05, 10, 15))

# Terms left out of the pi model. The orbital terms use six ligands and five d
# orbitals, except pi_with_hopping, which uses the two oxos and three d orbitals.


def full_preference(oxo_sigma, other_sigma, other_pi, hopping=False, cis_dirs=cis):
    parameters = (oxo_sigma, other_sigma, other_pi)
    return (d0_energy(six_ligands(trans, trans_others, *parameters), hopping=hopping)
            - d0_energy(six_ligands(cis_dirs, cis_others, *parameters), hopping=hopping))


with_pi_spectators = full_preference(0, 0, CHLORIDE_LIKE_PI)
with_sigma = full_preference(OXO_SIGMA, SPECTATOR_SIGMA, 0)
with_hopping = full_preference(OXO_SIGMA, SPECTATOR_SIGMA, 0, hopping=True)
pi_with_hopping = (d0_energy(oxo_pair(trans), d_count=3, hopping=True)
                   - d0_energy(oxo_pair(cis), d_count=3, hopping=True))
assert 0 < with_pi_spectators < preference
assert with_sigma > preference
charge_penalty = charge_energy(cis, cis_others) - charge_energy(trans, trans_others)
assert charge_penalty > 0
half = np.radians(OPEN_ANGLE / 2)
bisector, across = (X + Y) / np.sqrt(2), (X - Y) / np.sqrt(2)
open_cis = [np.cos(half) * bisector + np.sin(half) * across,
            np.cos(half) * bisector - np.sin(half) * across]
open_orbital = full_preference(OXO_SIGMA, SPECTATOR_SIGMA, 0, True, open_cis)
open_charge = charge_energy(open_cis, cis_others) - charge_energy(trans, trans_others)
thermal = const.k * TEMPERATURE / const.e
to_kj_mol = const.e * const.N_A / 1000


def show(label, value, unit="eV", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


print("INPUTS (round model values)")
show("Delta, d level above oxo p level", DELTA)
show("beta, one metal-oxo pi coupling", BETA)
show("M-O length", OXO_LENGTH, "angstrom", 2)
show("M-spectator length", SPECTATOR_LENGTH, "angstrom", 2)
show("oxo sigma coupling", OXO_SIGMA)
show("spectator sigma coupling", SPECTATOR_SIGMA)
show("pi coupling of a pi-donating spectator", CHLORIDE_LIKE_PI)
show("O-O hopping, sigma, at 90 degree cis distance", HOP_SIGMA)
show("O-O hopping, pi, at 90 degree cis distance", HOP_PI)
show("oxo charge", OXO_CHARGE, "e", 1)
show("spectator charge", SPECTATOR_CHARGE, "e", 1)
print("COUNT AND PI MODEL")
for name in ("trans", "cis"):
    print(f"{name}: d orbitals reached = {reach[name]} (count)")
    counts = ", ".join(str(int(round(v))) for v in feeding[name][:3])
    print(f"{name}: donors feeding xy, xz, yz = {counts} (count)")
show("s(1), lowering with one donor", s1)
show("s(2), lowering with two donors", s2)
show("electrons donated into d orbital, one donor", pop1, "electrons")
show("electrons donated into d orbital, two donors", pop2, "electrons")
for name in ("trans", "cis"):
    show(f"{name}: total pi stabilization", stabilization[name])
    show(f"{name}: total electrons donated", donated[name], "electrons")
show("d0 cis preference, pi model", preference)
show("d0 cis preference, pi model", preference * to_kj_mol, "kJ/mol", 1)
show("weak-coupling test beta", weak_beta)
show("weak-coupling cis preference", weak_preference * 1000, "meV", 4)
show("its ratio to 4 beta^4/Delta^3", weak_ratio, "(no unit)", 4)
show("low-spin d2 trans preference, pi model", d2_trans_preference)
print("SIZE OF NEGLECTED TERMS (positive preference means cis)")
show("preference, pi only, four pi-donating spectators", with_pi_spectators)
show("preference, no metal-oxo sigma coupling, O-O hopping among all oxo p orbitals", pi_with_hopping)
show("preference, sigma and pi, no O-O hopping", with_sigma)
show("preference, sigma and pi, with O-O hopping", with_hopping)
show("charge repulsion penalty of cis, 90 degrees", charge_penalty)
show("rough balance, 90 degrees", with_hopping - charge_penalty)
show("opened cis angle", OPEN_ANGLE, "degrees", 0)
show("orbital preference, opened cis", open_orbital)
show("charge repulsion penalty, opened cis", open_charge)
show("rough balance, opened cis", open_orbital - open_charge)
show("temperature of use", TEMPERATURE, "K", 0)
show("thermal energy kT", thermal, "eV", 4)
print("OK")
```

Printed output:

```
INPUTS (round model values)
Delta, d level above oxo p level: 3.000 eV
beta, one metal-oxo pi coupling: 2.000 eV
M-O length: 1.70 angstrom
M-spectator length: 2.20 angstrom
oxo sigma coupling: 4.000 eV
spectator sigma coupling: 2.500 eV
pi coupling of a pi-donating spectator: 1.000 eV
O-O hopping, sigma, at 90 degree cis distance: 1.000 eV
O-O hopping, pi, at 90 degree cis distance: -0.200 eV
oxo charge: -0.6 e
spectator charge: -0.3 e
COUNT AND PI MODEL
trans: d orbitals reached = 2 (count)
trans: donors feeding xy, xz, yz = 0, 2, 2 (count)
cis: d orbitals reached = 3 (count)
cis: donors feeding xy, xz, yz = 2, 1, 1 (count)
s(1), lowering with one donor: 1.000 eV
s(2), lowering with two donors: 1.702 eV
electrons donated into d orbital, one donor: 0.400 electrons
electrons donated into d orbital, two donors: 0.531 electrons
trans: total pi stabilization: 6.806 eV
trans: total electrons donated: 1.063 electrons
cis: total pi stabilization: 7.403 eV
cis: total electrons donated: 1.331 electrons
d0 cis preference, pi model: 0.597 eV
d0 cis preference, pi model: 57.6 kJ/mol
weak-coupling test beta: 0.150 eV
weak-coupling cis preference: 0.0739 meV
its ratio to 4 beta^4/Delta^3: 0.9852 (no unit)
low-spin d2 trans preference, pi model: 1.403 eV
SIZE OF NEGLECTED TERMS (positive preference means cis)
preference, pi only, four pi-donating spectators: 0.166 eV
preference, no metal-oxo sigma coupling, O-O hopping among all oxo p orbitals: 0.211 eV
preference, sigma and pi, no O-O hopping: 0.815 eV
preference, sigma and pi, with O-O hopping: 0.957 eV
charge repulsion penalty of cis, 90 degrees: 0.218 eV
rough balance, 90 degrees: 0.739 eV
opened cis angle: 105 degrees
orbital preference, opened cis: 1.189 eV
charge repulsion penalty, opened cis: 0.117 eV
rough balance, opened cis: 1.072 eV
temperature of use: 400 K
thermal energy kT: 0.0345 eV
OK
```
